# How a Coherent Core-Shell Nanowire Shares Its Axial Misfit Strain: test program

```python
# Result under test: in a long coherent core-shell wire with equal elastic
# constants, core axial strain = f * phi.
# f: (shell lattice - core lattice)/core lattice; phi: shell area / total area.
# E: Young's modulus; nu: Poisson ratio; positive strain or stress is tensile.
# Elastic problems are solved numerically from displacements and stiffnesses.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import j1

GAUSS = (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3))


def lame(E, nu):
    return E * nu / ((1 + nu) * (1 - 2 * nu)), E / (2 * (1 + nu))


def shapes(s, t, hx, hy):
    N = np.array([(1-s)*(1-t), s*(1-t), s*t, (1-s)*t])
    Nx = np.array([-(1-t), 1-t, t, -t]) / hx
    Ny = np.array([-(1-s), -s, s, 1-s]) / hy
    return N, Nx, Ny


def round_wire(Ec, Es, nuc, nus, f, core_cells=8, n=16, m=64, length=4.0):
    """Half of a finite wire of outer radius 1; free end at z=length.
    Returns mean core axial strain against z, and central core stresses."""
    dr, dz = 1 / n, length / m
    rows, cols, vals = [], [], []
    load = np.zeros(2 * (n + 1) * (m + 1))
    for i in range(n):
        E, nu = (Ec, nuc) if i < core_cells else (Es, nus)
        lam, mu = lame(E, nu)
        D = np.zeros((4, 4))
        D[:3, :3] = lam
        D += np.diag([2*mu, 2*mu, 2*mu, mu])
        free_strain = np.array([1, 1, 1, 0]) * (0 if i < core_cells else f)
        ke, fe = np.zeros((8, 8)), np.zeros(8)
        for s in GAUSS:
            for t in GAUSS:
                N, Nr, Nz = shapes(s, t, dr, dz)
                r = (i + s) * dr
                B = np.zeros((4, 8))
                B[0, 0::2] = Nr
                B[1, 0::2] = N / r
                B[2, 1::2] = Nz
                B[3, 0::2] = Nz
                B[3, 1::2] = Nr
                w = r * dr * dz / 4
                ke += w * B.T @ D @ B
                fe += w * B.T @ D @ free_strain
        for j in range(m):
            a = i + (n + 1) * j
            nodes = np.array([a, a + 1, a + n + 2, a + n + 1])
            dof = np.column_stack((2*nodes, 2*nodes + 1)).ravel()
            rows.extend(np.repeat(dof, 8))
            cols.extend(np.tile(dof, 8))
            vals.extend(ke.ravel())
            load[dof] += fe
    K = coo_matrix((vals, (rows, cols)), shape=(load.size, load.size)).tocsr()
    fixed = np.concatenate((2*np.arange(n+1)+1, 2*(n+1)*np.arange(m+1)))
    free = np.setdiff1d(np.arange(load.size), fixed)
    u = np.zeros(load.size)
    u[free] = spsolve(K[free][:, free].tocsc(), load[free])
    ur = u[0::2].reshape(m + 1, n + 1)
    uz = u[1::2].reshape(m + 1, n + 1)
    r = np.arange(core_cells + 1) * dr
    v = uz[:, :core_cells + 1]
    mean_u = np.sum(dr / 6 * (v[:, :-1] * (2*r[:-1] + r[1:])
                    + v[:, 1:] * (r[:-1] + 2*r[1:])), axis=1)
    mean_u *= 2 / r[-1]**2
    profile = np.diff(mean_u) / dz
    er, ez = ur[0, 1] / dr, profile[0]
    lam, mu = lame(Ec, nuc)
    trace = 2 * er + ez
    return profile, lam * trace + 2 * mu * ez, lam * trace + 2 * mu * er


def square_wire(C, in_core, f):
    """Long square wire of unit side, with unknown axial strain and bending.
    Returns strain at the centroid and its gradient along x."""
    n = in_core.shape[0]
    h = 1 / n
    size = 3 * (n + 1)**2 + 2
    K, load = np.zeros((size, size)), np.zeros(size)
    for i in range(n):
        for j in range(n):
            a = i * (n + 1) + j
            nodes = np.array([a, a + n + 1, a + n + 2, a + 1])
            dof = np.concatenate(((3*nodes[:, None] + np.arange(3)).ravel(),
                                  [size - 2, size - 1]))
            ke, fe = np.zeros((14, 14)), np.zeros(14)
            free_strain = np.array([1, 1, 1, 0, 0, 0]) * (0 if in_core[i, j] else f)
            for s in GAUSS:
                for t in GAUSS:
                    N, Nx, Ny = shapes(s, t, h, h)
                    B = np.zeros((6, 14))
                    B[0, 0:12:3] = Nx
                    B[1, 1:12:3] = Ny
                    B[3, 2:12:3] = Ny
                    B[4, 2:12:3] = Nx
                    B[5, 0:12:3] = Ny
                    B[5, 1:12:3] = Nx
                    B[2, 12:] = [1, (i + s) * h - 0.5]
                    ke += h*h/4 * B.T @ C @ B
                    fe += h*h/4 * B.T @ C @ free_strain
            K[np.ix_(dof, dof)] += ke
            load[dof] += fe
    free = np.setdiff1d(np.arange(size), [0, 1, 2, 3*n*(n+1) + 1])
    u = np.zeros(size)
    u[free] = np.linalg.solve(K[np.ix_(free, free)], load[free])
    return u[-2], u[-1]


# Round model inputs in the rough regime of III-V core-shell nanowires.
core_radius, shell_thickness = 15.0, 15.0       # nm
f, E, nu = 0.005, 100.0, 0.30                  # E in GPa
R = core_radius + shell_thickness
A_core = np.pi * core_radius**2
A_shell = np.pi * R**2 - A_core
phi = A_shell / (A_core + A_shell)
core_strain = f * phi
shell_strain = core_strain - f

# Main result for three area fractions, in finite wires.
for cells in (4, 8, 12):
    fraction = 1 - (cells / 16)**2
    test_profile, _, _ = round_wire(E, E, nu, nu, f, core_cells=cells)
    assert abs(test_profile[0] / (f * fraction) - 1) < 1e-3

profile, sigma_z, sigma_r = round_wire(E, E, nu, nu, f)
stress_axial = E * core_strain / (1 - nu)
stress_radial = stress_axial / 2
assert abs(sigma_z / stress_axial - 1) < 0.01
assert abs(sigma_r / stress_radial - 1) < 0.01

# The disturbance caused by a free end must die away into the wire.
distance = 4.0 - (np.arange(profile.size) + 0.5) * 4.0 / profile.size
deviation = np.abs(profile / profile[0] - 1)
assert deviation[-1] > 0.05
assert np.max(deviation[distance > 2]) < 0.03
end_zone = np.max(distance[deviation > 0.05]) * R
end_change = np.interp(2.0, distance[::-1], deviation[::-1])

# Unequal moduli, then unequal Poisson ratios.
E_shell_trial, nu_core_trial = 0.9 * E, nu + 0.02
soft_profile, _, _ = round_wire(E, E_shell_trial, nu, nu, f)
soft_formula = f * E_shell_trial*A_shell / (E*A_core + E_shell_trial*A_shell)
assert abs(soft_profile[0] / soft_formula - 1) < 1e-3
modulus_change = soft_profile[0] / core_strain - 1
poisson_profile, _, _ = round_wire(E, E, nu_core_trial, nu, f)
poisson_change = poisson_profile[0] / core_strain - 1
poisson_formula = -(nu_core_trial - nu) * (1 - phi) / (1 - nu)
# The formula is first order in the Poisson-ratio difference.
assert abs(poisson_change / poisson_formula - 1) < 0.10

# Non-round section with a general, strongly anisotropic uniform stiffness.
rng = np.random.default_rng(4)
A = rng.normal(size=(6, 6))
C_general = A @ A.T / 6 + np.eye(6)
mask = np.zeros((18, 18), dtype=bool)
mask[5:13, 7:11] = True
general_strain, general_bend = square_wire(C_general, mask, f)
assert abs(general_strain / (f * (1 - mask.mean())) - 1) < 1e-6
assert abs(general_bend) < 1e-6 * f

# An isotropic wire with an off-centre core bends.
lam, mu = lame(E, nu)
C_iso = np.diag([2*mu, 2*mu, 2*mu, mu, mu, mu])
C_iso[:3, :3] += lam
mask[:] = False
mask[9:15, 6:12] = True
offset_square = 12 / 18 - 0.5
bend_formula = -f * mask.mean() * offset_square / (1 / 12)
mean_strain, bend = square_wire(C_iso, mask, f)
assert abs(mean_strain / (f * (1 - mask.mean())) - 1) < 1e-6
assert abs(bend / bend_formula - 1) < 0.02      # finite mesh
offset = 1.0                                  # nm
gradient = -f * A_core * offset / (np.pi * R**4 / 4)
bend_change = abs(gradient) * core_radius / core_strain

# Finite mismatch with linear elasticity: find the common lattice period at
# zero axial force. Elastic nonlinearity, left out here, enters at the same
# order in f and can reverse the sign of this small change.
period = brentq(lambda a: A_core*(a-1) + A_shell*(a-1-f)/(1+f), 1, 1+f,
                xtol=1e-14)
finite_strain = f * A_shell / (A_shell + (1 + f) * A_core)
assert abs((period - 1) / finite_strain - 1) < 1e-9
finite_change = finite_strain / core_strain - 1

# Surface stress: minimize bulk energy plus surface work for uniform strain.
surface_stress = 1.0                          # N/m = GPa nm
bulk_matrix = np.array([[lam + 2*mu, 2*lam], [2*lam, 4*(lam + mu)]])
surface_solution = np.linalg.solve(bulk_matrix, -2*surface_stress/R*np.ones(2))
surface_strain = -2 * (1 - nu) * surface_stress / (E * R)
assert abs(surface_solution[0] / surface_strain - 1) < 1e-10

# Growth is hotter than use; f above is defined at the temperature of use.
temperature_drop, expansion_difference = 500.0, 1e-6   # K, 1/K
thermal_strain = expansion_difference * temperature_drop * phi

# Half-space response used for the energy of an inserted disc.
x, z, k, p, m, v = sp.symbols('x z k p m v', positive=True)
amp = p / (2 * m * k) * sp.exp(-k*z)
ux = -amp * (1 - 2*v - k*z) * sp.sin(k*x)
uz = amp * (2*(1-v) + k*z) * sp.cos(k*x)
div = sp.diff(ux, x) + sp.diff(uz, z)
for u, q in ((ux, x), (uz, z)):
    balance = (1-2*v)*(sp.diff(u, x, 2)+sp.diff(u, z, 2)) + sp.diff(div, q)
    assert sp.simplify(balance) == 0
shear = sp.diff(ux, z) + sp.diff(uz, x)
normal = 2*m*(sp.diff(uz, z) + v/(1-2*v)*div)
assert sp.simplify(shear.subs(z, 0)) == 0
assert sp.simplify(normal.subs(z, 0) + p*sp.cos(k*x)) == 0
assert sp.simplify(uz.subs(z, 0) - (1-v)*p*sp.cos(k*x)/(m*k)) == 0

# Loop integral in wave-number space, checked by a real-space angle integral.
# The cost is for an unbounded solid; the wire's free surface lowers it by
# about 7%. The gain/cost ratio also depends on the cut-off: it runs from about
# 0.45 to 0.76 as the cut-off goes from 0.10 to 0.80 nm.
b, cutoff = 0.4, 0.4                           # nm
eps = cutoff / core_radius
grid = np.linspace(0, 25 / eps, 200001)
loop_integral = simpson(j1(grid)**2 * np.exp(-eps*grid), x=grid)
angle_integral = quad(lambda q: np.cos(q) /
                      np.sqrt(eps**2 + 4*np.sin(q/2)**2), 0, np.pi,
                      points=[eps, 10*eps], limit=200)[0] / np.pi
assert abs(loop_integral / angle_integral - 1) < 1e-5
to_eV = 1e-18 / constants.e                    # GPa nm^3 to eV
loop_cost = np.pi*mu*b**2*core_radius*loop_integral/(2*(1-nu)) * to_eV
loop_gain = b * stress_axial * A_core * to_eV
assert loop_gain < loop_cost

print("Rough regime: III-V core-shell nanowires")
print(f"Core diameter: {2*core_radius:.1f} nm")
print(f"Shell thickness: {shell_thickness:.1f} nm")
print(f"Wire diameter: {2*R:.1f} nm")
print(f"Mismatch: {100*f:.3f} %")
print(f"Young's modulus: {E:.1f} GPa")
print(f"Poisson ratio: {nu:.2f} (no unit)")
print(f"Core area: {A_core:.1f} nm^2")
print(f"Shell area: {A_shell:.1f} nm^2")
print(f"Shell area fraction: {phi:.4f} (no unit)")
print(f"Core axial strain, formula: {100*core_strain:.4f} %")
print(f"Core axial strain, finite wire: {100*profile[0]:.4f} %")
print(f"Shell axial strain: {100*shell_strain:.4f} %")
print(f"E times core strain: {E*core_strain:.4f} GPa")
print(f"Core axial stress, formula: {stress_axial:.4f} GPa")
print(f"Core axial stress, finite wire: {sigma_z:.4f} GPa")
print(f"Core radial stress, formula: {stress_radial:.4f} GPa")
print(f"Core radial stress, finite wire: {sigma_r:.4f} GPa")
print(f"Core axial force: {stress_axial*A_core:.2f} nN")
print(f"Trial shell modulus: {E_shell_trial:.1f} GPa")
print(f"Core strain change from modulus: {100*modulus_change:.2f} %")
print(f"Trial core Poisson ratio: {nu_core_trial:.2f} (no unit)")
print(f"Core strain change, Poisson, on this finite mesh: {100*poisson_change:.2f} %")
print(f"First-order Poisson estimate: {100*poisson_formula:.2f} %")
print(f"Core strain change, finite f, linear elasticity only: {100*finite_change:.3f} %")
print(f"Trial surface stress: {surface_stress:.2f} N/m")
print(f"Added surface strain: {100*surface_strain:.4f} %")
print(f"Surface/core strain: {100*surface_strain/core_strain:.2f} %")
print(f"Growth minus use temperature: {temperature_drop:.0f} K")
print(f"Trial expansion difference: {expansion_difference:.1e} 1/K")
print(f"Thermal core strain change: {100*thermal_strain:.4f} %")
print(f"Thermal/core strain: {100*thermal_strain/core_strain:.2f} %")
print(f"Trial core offset: {offset:.1f} nm")
print(f"Bending radius: {1/abs(gradient)/1000:.1f} um")
print(f"Bend strain over core radius/core strain: {100*bend_change:.2f} %")
print(f"End zone with over 5% change: {end_zone:.1f} nm")
print(f"Change one diameter from end: {100*end_change:.3f} %")
print(f"Inserted disc thickness: {b:.2f} nm")
print(f"Dislocation cut-off: {cutoff:.2f} nm")
print(f"Shear modulus: {mu:.2f} GPa")
print(f"Loop integral: {loop_integral:.4f} (no unit)")
print(f"Energy gained by loop: {loop_gain:.0f} eV")
print(f"Energy cost of loop, unbounded solid: {loop_cost:.0f} eV")
print(f"Loop gain/cost: {loop_gain/loop_cost:.3f} (no unit)")
print("tests ok")
```

Output:

```
Rough regime: III-V core-shell nanowires
Core diameter: 30.0 nm
Shell thickness: 15.0 nm
Wire diameter: 60.0 nm
Mismatch: 0.500 %
Young's modulus: 100.0 GPa
Poisson ratio: 0.30 (no unit)
Core area: 706.9 nm^2
Shell area: 2120.6 nm^2
Shell area fraction: 0.7500 (no unit)
Core axial strain, formula: 0.3750 %
Core axial strain, finite wire: 0.3750 %
Shell axial strain: -0.1250 %
E times core strain: 0.3750 GPa
Core axial stress, formula: 0.5357 GPa
Core axial stress, finite wire: 0.5360 GPa
Core radial stress, formula: 0.2679 GPa
Core radial stress, finite wire: 0.2684 GPa
Core axial force: 378.67 nN
Trial shell modulus: 90.0 GPa
Core strain change from modulus: -2.69 %
Trial core Poisson ratio: 0.32 (no unit)
Core strain change, Poisson, on this finite mesh: -0.73 %
First-order Poisson estimate: -0.71 %
Core strain change, finite f, linear elasticity only: -0.125 %
Trial surface stress: 1.00 N/m
Added surface strain: -0.0467 %
Surface/core strain: -12.44 %
Growth minus use temperature: 500 K
Trial expansion difference: 1.0e-06 1/K
Thermal core strain change: 0.0375 %
Thermal/core strain: 10.00 %
Trial core offset: 1.0 nm
Bending radius: 180.0 um
Bend strain over core radius/core strain: 2.22 %
End zone with over 5% change: 44.1 nm
Change one diameter from end: 0.556 %
Inserted disc thickness: 0.40 nm
Dislocation cut-off: 0.40 nm
Shear modulus: 38.46 GPa
Loop integral: 1.1792 (no unit)
Energy gained by loop: 945 eV
Energy cost of loop, unbounded solid: 1525 eV
Loop gain/cost: 0.620 (no unit)
tests ok
```
